# Metal removal by periodic abrasion and regrowth of a passive film: a program that tests the result

```python
# Result under test: with periodic cuts, metal recession per cycle equals
#   (anodic charge between cuts converted by Faraday's law) + (metal abraded unoxidized),
# and for the current law i = ib*exp(-h/lam) it has a closed form in two regimes.
# Symbols: h film thickness (nm), tau interval between cuts (s), ib bare current (mA/cm2),
# lam decay length (nm), r film dissolution speed (nm/s), d cut depth (nm),
# chi fraction of cut metal carried away, eps share of charge that forms film,
# zf, zd valences of film and of directly dissolved ions; charge is in mC/cm2.
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

F = sc.N_A * sc.e
# rough handbook densities (g/cm3) and molar masses (g/mol)
Vm = 63.546 / 8.96                       # cm3 per mol Cu in the metal
Vf = (2 * 63.546 + 15.999) / 6.0 / 2     # cm3 per mol Cu in Cu2O
zf, zd, eps = 1, 2, 0.8
IB, LAM, R, CUT, CHI = 100.0, 0.2, 0.2, 1.0, 0.5
speed, width, contact_fraction, coverage = 1.0, 10e-6, 0.01, 0.01
dwell = width / speed
asperity_interval = dwell / contact_fraction
TAU = asperity_interval / coverage

metal_depth = Vm / F * 1e4               # nm per mC/cm2 at valence one
film_depth = Vf / (zf * F) * 1e4         # nm of film per mC/cm2
zbar = 1 / (eps / zf + (1 - eps) / zd)
ratio = Vm / Vf
c = ratio * (1 + (1 - eps) * zf / (eps * zd))


def exponential_law(ib):
    return lambda h: ib * math.exp(-h / LAM)


def regrow(h0, tau, law, r=R):
    """Integrate film thickness and anodic charge numerically."""
    def rhs(t, s):
        i = law(s[0])
        return [eps * film_depth * i - r, i]
    s = solve_ivp(rhs, (0, tau), [h0, 0.0], method="LSODA",
                  rtol=1e-10, atol=1e-12)
    assert s.success
    return s.y[0, -1], s.y[1, -1]


def one_cycle(h0, tau, law, chi=CHI, d=CUT, r=R):
    before, q = regrow(h0, tau, law, r)
    film_off = min(before, d)
    metal_off = chi * (d - film_off)
    faraday = metal_depth * q / zbar
    ions = metal_depth * (1 - eps) * q / zd
    departed = ratio * (film_off + r * tau) + ions + metal_off
    return dict(before=before, after=before - film_off, q=q, faraday=faraday,
                metal=metal_off, total=faraday + metal_off, departed=departed,
                ions=ions, debris=ratio * film_off, dissolved=ratio * r * tau)


def periodic_numeric(tau, law, h_start=0.0, chi=CHI):
    h = h_start
    for _ in range(300):
        res = one_cycle(h, tau, law, chi)
        if abs(res["after"] - h) < 1e-9:
            return res
        h = res["after"]
    raise AssertionError("no periodic state reached")


def closed(tau, ib=IB, r=R, d=CUT, chi=CHI):
    yinf = eps * film_depth * ib / r
    E, D = math.exp(-r * tau / LAM), math.exp(d / LAM)
    ybare = yinf - (yinf - 1) * E
    if ybare <= D:
        before, after = LAM * math.log(ybare), 0.0
        metal = chi * (d - before)
    else:
        after = LAM * math.log(yinf * (1 - E) / (D - E))
        before, metal = after + d, 0.0
    faraday = c * (before - after + r * tau)
    q = (before - after + r * tau) / (eps * film_depth)
    return dict(before=before, after=after, q=q, faraday=faraday,
                metal=metal, total=faraday + metal)


law = exponential_law(IB)
yinf = eps * film_depth * IB / R
D = math.exp(CUT / LAM)
tau_star = LAM / R * math.log((yinf - 1) / (yinf - D))
hinf = LAM * math.log(yinf)

# closed form against integration, from two different starting films, both regimes
for tau in (0.02, 0.1, 0.2, 0.5, 1.0):
    exact = closed(tau)
    for start in (0.0, 1.2):
        num = periodic_numeric(tau, law, start)
        for key in ("before", "after", "q", "faraday", "metal", "total"):
            assert abs(num[key] - exact[key]) < 1e-6, (tau, key)
        assert abs(num["departed"] - num["total"]) < 1e-6
assert closed(0.1)["after"] == 0 and closed(0.5)["after"] > 0

# transient cycle: departures and recession differ by the film inventory change
start = 1.2
tr = one_cycle(start, 0.1, law)
gap = tr["departed"] - tr["total"]
assert abs(gap) > 0.05
assert abs(gap - ratio * (start - tr["after"])) < 1e-6

# regime boundary and contraction factor
assert abs(regrow(0.0, tau_star, law)[0] - CUT) < 1e-6
ha, hb = 0.05, 0.5
ya = math.exp(one_cycle(ha, 0.5, law)["after"] / LAM)
yb = math.exp(one_cycle(hb, 0.5, law)["after"] / LAM)
slope = (yb - ya) / (math.exp(hb / LAM) - math.exp(ha / LAM))
assert abs(slope / (math.exp(-R * 0.5 / LAM) / D) - 1) < 1e-4

# limits: no film dissolution, very short interval, no contact
log_film = LAM * math.log(1 + eps * film_depth * IB * TAU / LAM)
assert abs(regrow(0.0, TAU, law, r=0.0)[0] - log_film) < 1e-6
bare_rate = metal_depth * IB / zbar
assert abs(one_cycle(0.0, 1e-6, law)["faraday"] / 1e-6 / bare_rate - 1) < 1e-3
h_static = brentq(lambda h: eps * film_depth * law(h) - R, 0, 5)
static_rate = metal_depth * law(h_static) / zbar
assert abs(static_rate / (c * R) - 1) < 1e-8

# faster passivation helps or harms according to the sign of c - chi
for chi in (0.5, 1.0):
    lo = periodic_numeric(TAU, law, chi=chi)
    hi = periodic_numeric(TAU, exponential_law(1.1 * IB), chi=chi)
    sens = (hi["total"] - lo["total"]) / (hi["before"] - lo["before"])
    assert abs(sens - (c - chi)) < 1e-4
    assert (sens > 0) == (chi < c)
# with partial film removal the bare current has no influence
fast = periodic_numeric(0.5, exponential_law(1.5 * IB))
assert abs(fast["total"] - closed(0.5)["total"]) < 1e-6

# high-field law with the same bare current and the same initial slope
kT = sc.k * 298.15 / sc.e
B = 0.2 * 0.5 / kT                       # half jump 0.2 nm, 0.5 V across film
hs = math.sqrt(B * LAM)
high_field = periodic_numeric(
    TAU, lambda h: IB * math.exp(-(B / hs) * h / (h + hs)))
assert abs(high_field["departed"] - high_field["total"]) < 1e-6


def sequence_rate(intervals, depths):
    """Mean removal rate and its standard error for any sequence of cuts."""
    h, removed = 0.0, np.empty(len(intervals))
    for k, (t, d) in enumerate(zip(intervals.tolist(), depths.tolist())):
        y = yinf + (math.exp(h / LAM) - yinf) * math.exp(-R * t / LAM)
        before = LAM * math.log(y)
        off = min(before, d)
        removed[k] = c * (before - h + R * t) + CHI * (d - off)
        h = before - off
    batches = removed.reshape(100, -1).sum(1) / intervals.reshape(100, -1).sum(1)
    return removed.sum() / intervals.sum(), batches.std(ddof=1) / 10


ex = periodic_numeric(TAU, law)
rate = ex["total"] / TAU
N = 200000
fixed_rate, _ = sequence_rate(np.full(1000, TAU), np.full(1000, CUT))
assert abs(fixed_rate / rate - 1) < 1e-6
rng = np.random.default_rng(7)
times = rng.exponential(TAU, N)
rand_t, err_t = sequence_rate(times, np.full(N, CUT))
rand_td, err_td = sequence_rate(times, rng.exponential(CUT, N))

# pad heating by 20 K, activation energy 0.5 eV for current and dissolution
heat = math.exp(0.5 / (sc.k / sc.e) * (1 / 298.15 - 1 / 318.15))
hot = closed(TAU, ib=IB * heat, r=R * heat)
mean_i = ex["q"] / TAU
# ohmic drop: 50 nm track plus track-averaged current over one asperity, 5 mS/cm
drop = IB * 1e-3 * (50e-7 + coverage * width * 100) / 5e-3
# steady concentration differences across a 10 um slurry gap with fresh slurry
# at the pad side, diffusivity 1e-5 cm2/s; slow slurry renewal makes them larger
perox = mean_i * 1e-3 * 1e-3 / (2 * F * 1e-5) * 1e6
copper = rate * 1e-7 / Vm * 1e-3 / 1e-5 * 1e6
layer = (Vf / sc.N_A) ** (1 / 3) * 1e7
naive = ex["total"] + ex["debris"]


def pct(x):
    return 100 * (x / rate - 1)


print(f"Molar volume per Cu: metal {Vm:.3f}, Cu2O {Vf:.3f} cm3/mol")
print(f"Bare current {IB:.0f} mA/cm2, decay length {LAM} nm")
print(f"Film dissolution {R} nm/s, cut depth {CUT} nm, chi {CHI}")
print(f"Film charge share {eps}, valences {zf} and {zd}, mean {zbar:.4f}")
print(f"Speed {speed} m/s, contact width {width*1e6:.0f} um")
print(f"Contact fraction {contact_fraction}, track coverage {coverage}")
print(f"Dwell {dwell*1e6:.0f} us, asperity interval {asperity_interval*1e3:.1f} ms")
print(f"Interval between cuts tau {TAU*1e3:.0f} ms")
print(f"Film depth per charge v {film_depth:.4f} nm per mC/cm2")
print(f"Metal depth per charge, valence 1: {metal_depth:.4f} nm per mC/cm2")
print(f"Initial film growth g {eps*film_depth*IB:.2f} nm/s")
print(f"y_inf {yinf:.1f}, limiting film {hinf:.3f} nm")
print(f"E {math.exp(-R*TAU/LAM):.4f}, D {D:.2f}")
print(f"Volume ratio metal/film {ratio:.4f}, coefficient c {c:.4f}")
print(f"Regime boundary tau* {tau_star*1e3:.1f} ms")
print(f"Film before cut {ex['before']:.4f} nm (log law {log_film:.4f} nm)")
print(f"Charge per cycle {ex['q']:.4f} mC/cm2, mean {mean_i:.3f} mA/cm2")
print(f"Recession by charge {ex['faraday']:.4f} nm per cycle")
print(f"Metal abraded directly {ex['metal']:.4f} nm per cycle")
print(f"Total recession {ex['total']:.4f} nm per cycle")
print(f"Removal rate {rate:.3f} nm/s = {rate*60:.1f} nm/min")
print(f"Ledger: film debris {ex['debris']:.4f} nm of metal")
print(f"Ledger: dissolved film {ex['dissolved']:.4f} nm of metal")
print(f"Ledger: direct ions {ex['ions']:.4f} nm of metal")
print(f"Ledger sum with metal debris {ex['departed']:.4f} nm")
print(f"Double-counted sum {naive:.4f} nm, error {100*(naive/ex['total']-1):.1f} %")
print(f"Charge term if all valence 2: {metal_depth*ex['q']/2:.4f} nm")
print(f"Bare-metal rate {bare_rate:.2f} nm/s")
print(f"Static rate {static_rate:.4f} nm/s = {static_rate*60:.2f} nm/min")
print(f"Ratio of polished to static rate {rate/static_rate:.1f}")
print("tau ms | h before, after nm | charge, metal, total nm/min")
for t in (0.02, 0.05, 0.1, 0.2, 0.5, 1.0):
    s = closed(t)
    f = 60 / t
    print(f"{t*1e3:5.0f} | {s['before']:.3f} {s['after']:.3f} | "
          f"{s['faraday']*f:.1f} {s['metal']*f:.1f} {s['total']*f:.1f}")
print(f"Random intervals: {rand_t*60:.1f} +- {err_t*60:.1f} nm/min, {pct(rand_t):+.1f} %")
print(f"Random times, depths: {rand_td*60:.1f} +- {err_td*60:.1f} nm/min, {pct(rand_td):+.1f} %")
print(f"High-field: B {B:.3f} nm, offset {hs:.3f} nm")
print(f"High-field film before, after {high_field['before']:.3f}, {high_field['after']:.3f} nm")
print(f"High-field rate {high_field['total']/TAU*60:.1f} nm/min, {pct(high_field['total']/TAU):+.1f} %")
print(f"Heating 20 K, 0.5 eV: kinetic factor {heat:.2f}")
print(f"Heated rate {hot['total']/TAU*60:.1f} nm/min, {pct(hot['total']/TAU):+.1f} %")
print(f"Charge during contact at most {100*IB*dwell/ex['q']:.3f} % of cycle")
print(f"Double layer (20 uF/cm2, 0.5 V) {100*20e-3*0.5/ex['q']:.2f} % of charge")
print(f"Ohmic drop (5 mS/cm, 50 nm track) {drop*1e3:.2f} mV")
print(f"Current change from drop {100*drop/(2*kT):.2f} % (slope 2kT/e)")
print(f"Peroxide depletion {perox:.2f} mmol/L over 10 um gap (steady, fresh slurry at pad)")
print(f"Dissolved copper build-up {copper:.2f} mmol/L if all removed copper dissolves (same conditions)")
print(f"Film layer per Cu {layer:.3f} nm, film is {ex['before']/layer:.1f} layers")
print("verified")
```

Printed output:

```
Molar volume per Cu: metal 7.092, Cu2O 11.924 cm3/mol
Bare current 100 mA/cm2, decay length 0.2 nm
Film dissolution 0.2 nm/s, cut depth 1.0 nm, chi 0.5
Film charge share 0.8, valences 1 and 2, mean 1.1111
Speed 1.0 m/s, contact width 10 um
Contact fraction 0.01, track coverage 0.01
Dwell 10 us, asperity interval 1.0 ms
Interval between cuts tau 100 ms
Film depth per charge v 1.2359 nm per mC/cm2
Metal depth per charge, valence 1: 0.7351 nm per mC/cm2
Initial film growth g 98.87 nm/s
y_inf 494.3, limiting film 1.241 nm
E 0.9048, D 148.41
Volume ratio metal/film 0.5948, coefficient c 0.6691
Regime boundary tau* 355.0 ms
Film before cut 0.7740 nm (log law 0.7841 nm)
Charge per cycle 0.8031 mC/cm2, mean 8.031 mA/cm2
Recession by charge 0.5313 nm per cycle
Metal abraded directly 0.1130 nm per cycle
Total recession 0.6443 nm per cycle
Removal rate 6.443 nm/s = 386.6 nm/min
Ledger: film debris 0.4604 nm of metal
Ledger: dissolved film 0.0119 nm of metal
Ledger: direct ions 0.0590 nm of metal
Ledger sum with metal debris 0.6443 nm
Double-counted sum 1.1046 nm, error 71.5 %
Charge term if all valence 2: 0.2952 nm
Bare-metal rate 66.15 nm/s
Static rate 0.1338 nm/s = 8.03 nm/min
Ratio of polished to static rate 48.1
tau ms | h before, after nm | charge, metal, total nm/min
   20 | 0.475 0.000 | 962.2 787.0 1749.2
   50 | 0.644 0.000 | 525.3 213.4 738.8
  100 | 0.774 0.000 | 318.8 67.8 386.6
  200 | 0.901 0.000 | 188.9 14.9 203.7
  500 | 1.055 0.055 | 88.3 0.0 88.3
 1000 | 1.149 0.149 | 48.2 0.0 48.2
Random intervals: 376.3 +- 0.8 nm/min, -2.6 %
Random times, depths: 358.4 +- 1.0 nm/min, -7.3 %
High-field: B 3.892 nm, offset 0.882 nm
High-field film before, after 1.430, 0.430 nm
High-field rate 409.5 nm/min, +5.9 %
Heating 20 K, 0.5 eV: kinetic factor 3.40
Heated rate 428.0 nm/min, +10.7 %
Charge during contact at most 0.125 % of cycle
Double layer (20 uF/cm2, 0.5 V) 1.25 % of charge
Ohmic drop (5 mS/cm, 50 nm track) 0.30 mV
Current change from drop 0.58 % (slope 2kT/e)
Peroxide depletion 4.16 mmol/L over 10 um gap (steady, fresh slurry at pad)
Dissolved copper build-up 9.08 mmol/L if all removed copper dissolves (same conditions)
Film layer per Cu 0.271 nm, film is 2.9 layers
verified
```
